# Appendix: Suppressor kinetics from the hysteresis of cobalt deposition in annular vias

## Readings

A square array of identical annular vias is plated with cobalt. Each via has outer radius $r_o=$ 10 µm, inner radius $r_i=$ 6 µm and depth $h=$ 20 µm; the pitch is $p=$ 40 µm. The floors are conducting. Walls and field are insulating and take up no suppressor. Above the array lies a boundary layer of thickness $\delta=$ 400 ± 20 µm, thicker than the vias are deep. The bulk suppressor concentration is $C_b=$ 0.02 mol/m³ and the temperature is 298 K.

The overpotential $\eta$ is counted positive in the direction of deposition and is corrected for ohmic drop. Current densities $i$ are positive and refer to floor area. A slow sweep to higher $\eta$ and back gives a hysteresis loop. The following readings were made for this exercise and rounded as data are; the errors are independent standard errors.

| Reading | $\eta$ / mV | $i$ / (A/m²) |
|---|---|---|
| Active state just after the upward jump ($\eta_a$, $i_a$) | 312 ± 1 | 20.0 ± 0.4 |
| End of the active branch on the return sweep ($\eta_p$, $i_p$) | 260 ± 1 | 3.7 ± 0.1 |
| Active branch midway between the two ($\eta_m$, $i_m$) | 286 | 11.0 ± 0.2 |

The current $i_p$ is extrapolated along the active branch to its vertical tangent. Before the upward jump the current is zero within the resolution of the readings.

**Problem.** Infer the supply parameter $M$, the transfer coefficient $\alpha$, the adsorption constant $k$ and the burial constant $B$. Use the first two rows for the inference and the third as a check.

## Model

Let $\theta$ be the suppressor coverage of a floor and $u=1-\theta$ its open fraction, both uniform and equal in all vias. Cobalt grows on the open fraction alone, with the molar flux

$$v=v_0u,\qquad v_0\propto e^{\alpha F\eta/(RT)},\qquad i=2Fv .$$

This assumes Tafel kinetics, two electrons per cobalt atom, full current efficiency and a constant cobalt-ion concentration at the floor. Suppressor adsorbs on open sites and is buried by growth:

$$\frac{d\theta}{dt}=kC_su-Bv\theta .$$

Here $C_s$ is the suppressor concentration at the floor. Since $v$ is an amount per area and time, $B$ has the unit m²/mol.

The suppressor concentration is taken to depend on height alone and to adjust quasi-stationarily. The same total flow then crosses the via, of open area $\pi(r_o^2-r_i^2)$, and the layer above it, of area $p^2$ per via. The two diffusion resistances add to an equivalent length, referred to floor area:

$$d=h+\varphi\delta,\qquad \varphi=\frac{\pi(r_o^2-r_i^2)}{p^2}.$$

The deposit is taken to leave $h$ unchanged during the sweep. The geometry gives $d=$ 70.3 µm. With diffusion coefficient $D$ and saturation coverage $G$ in mol per area, the flux balance is

$$\frac{D(C_b-C_s)}{d}=GkC_su
\quad\Rightarrow\quad
C_s=\frac{C_b}{1+Mu},\qquad M=\frac{kGd}{D}.$$

## Stationary states and their stability

Define $\kappa=kC_b/(Bv_0)$, which falls as $\eta$ rises. Substituting $C_s$ and $v$ into the coverage equation gives

$$\frac{du}{dt}=Bv_0\,u\,\frac{f(u)-\kappa}{1+Mu},\qquad f(u)=(1-u)(1+Mu).$$

The passive state $u=0$ exists at every $\kappa$. Linearising about it gives the growth rate $Bv_0(1-\kappa)$, so it is stable for $\kappa>1$. Active states satisfy $f(u)=\kappa$. Their linear growth rate is $Bv_0uf'(u)/(1+Mu)$, so they are stable where $f'(u)<0$.

For $M\le1$, $f$ falls from $f(0)=1$ throughout $0<u\le1$, and no active state exists at $\kappa>1$. For $M>1$, $f$ first rises to a maximum

$$S=\frac{(M+1)^2}{4M}\quad\text{at}\quad u_p=\frac{M-1}{2M}.$$

A stable active state and the stable passive state therefore coexist for $1<\kappa<S$, which requires $M>1$. The active branch is

$$u=\frac{M-1+(M+1)\sqrt{1-\kappa/S}}{2M}.$$

The square root produces the vertical tangent at $\kappa=S$.

The sweep is taken to be slow, with a trace of open area left to start the upward jump, so that the jumps mark the stability limits. The upward jump occurs at $\kappa=1$ and leads to $u_a=(M-1)/M$. The return jump occurs at $\kappa=S$. Because $v_0\propto1/\kappa$, the window has the width

$$W=\eta_a-\eta_p=\frac{RT}{\alpha F}\ln\frac{(M+1)^2}{4M}.$$

## Inversion

The width alone fixes a combination of $\alpha$ and $M$. The currents separate them. From $\eta_p$ to $\eta_a$, $v_0$ grows by the factor $S$ and the open fraction by $u_a/u_p=2$, hence

$$\frac{i_a}{i_p}=2S .$$

The readings give $S=$ 2.70. The equation $S=(M+1)^2/(4M)$ has two roots, $M$ and $1/M$. Bistability selects the one above 1:

$$M=\left(\sqrt S+\sqrt{S-1}\right)^2 = 2S-1+2\sqrt{S(S-1)} .$$

This yields $M=$ 8.70. With $W=$ 52 mV, the transfer coefficient is

$$\alpha=\frac{RT\ln S}{FW},$$

which gives $\alpha=$ 0.491.

The values of $k$ and $B$ also require the ratio $D/G$, which is formed here from an assumed $D=$ 5 × 10⁻¹⁰ m²/s and an assumed $G=$ 10⁻⁶ mol/m². The definition of $M$ gives

$$k=\frac{MD}{Gd}.$$

At the upward jump $\kappa=1$, so $B=kC_b/v_0(\eta_a)$. Inserting $v_0(\eta_a)=i_a/(2Fu_a)$ gives

$$B=\frac{2FC_bD(M-1)}{Gd\,i_a}.$$

The results are $k=$ 61.9 m³/(mol s) and $B=$ 1.06 × 10⁴ m²/mol. Both belong to the model with the assumed $D$ and $G$, and both scale as $D/G$. The values of $M$ and $\alpha$ do not depend on that assumption.

Just after the upward jump $1+Mu_a=M$, so $C_s=C_b/M$: the suppressor concentration at the floor is 11.5 % of its bulk value.

## How the errors carry through

Write $\epsilon_x=\sigma_x/x$ for a relative standard error. To first order in the errors, the current ratio has

$$\epsilon_S^2=\epsilon_{i_a}^2+\epsilon_{i_p}^2 .$$

Differentiating $\ln S=2\ln(M+1)-\ln M-\ln4$ gives $d\ln S/d\ln M=(M-1)/(M+1)$. Therefore

$$\epsilon_M=\frac{M+1}{M-1}\,\epsilon_S,\qquad
\epsilon_\alpha^2=\left(\frac{\epsilon_S}{\ln S}\right)^2+\frac{\sigma_{\eta_a}^2+\sigma_{\eta_p}^2}{W^2}.$$

The amplification factor for $M$ exceeds 1 and diverges as $M\to1$.

With the via dimensions, $C_b$, $T$, $D$ and $G$ held fixed, $\epsilon_d=\varphi\sigma_\delta/d$ and

$$\epsilon_k^2=\epsilon_M^2+\epsilon_d^2 .$$

For $B$, the current $i_a$ enters twice, directly and through $M$. These contributions must be combined before squaring. With $q=M(M+1)/(M-1)^2$,

$$d\ln B=(q-1)\,d\ln i_a-q\,d\ln i_p-d\ln d,$$

$$\epsilon_B^2=(q-1)^2\epsilon_{i_a}^2+q^2\epsilon_{i_p}^2+\epsilon_d^2 .$$

| Parameter | Value | Standard error |
|---|---|---|
| $M$ | 8.70 | 0.37 |
| $\alpha$ | 0.491 | 0.021 |
| $k$ / (m³/(mol s)) | 61.9 | 3.4 |
| $B$ / (m²/mol) | 1.06 × 10⁴ | 560 |

The errors of $k$ and $B$ contain no uncertainty of the assumed $D$ and $G$.

## Check with the third reading

Midway between the jumps $\kappa=\sqrt S$. The active branch then gives

$$i_m=i_a\,\frac{M-1+(M+1)\sqrt{1-S^{-1/2}}}{2(M-1)\sqrt S}.$$

The predicted current density is 10.9 A/m², against the reading of 11.0 A/m². The difference is smaller than the standard error of that reading, so the third point is consistent with the inferred parameters.